# Half-width of the Peierls–Nabarro edge dislocation from a sinusoidal slip-plane law: a program that tests the result

```python
"""Peierls-Nabarro edge dislocation: test of the arctangent disregistry.

Result under test: two isotropic elastic half-crystals joined by the shear law
    tau(delta) = mu*b/(2*pi*d) * sin(2*pi*delta/b)
are in balance for
    delta(x) = b/2 + (b/pi)*arctan(x/zeta),   zeta = d/(2*(1-nu)).
mu: shear modulus, nu: Poisson ratio, b: Burgers vector length,
d: spacing of the slip planes, delta: upper minus lower displacement along x,
zeta: half-width.  Lengths in nm, stresses in GPa, so GPa*nm = J/m^2.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq

# ---------- elastic response of one half-space, solved symbolically ----------
X, Y, k, m, n = sp.symbols("x y k mu nu", positive=True)
B, C, D = sp.symbols("B C D")
lame = 2 * m * n / (1 - 2 * n)
decay = sp.exp(-k * Y)
ux = (1 + B * Y) * decay * sp.cos(k * X)
uy = (C + D * Y) * decay * sp.sin(k * X)
div = sp.diff(ux, X) + sp.diff(uy, Y)
force_x = (lame + m) * sp.diff(div, X) + m * (sp.diff(ux, X, 2) + sp.diff(ux, Y, 2))
force_y = (lame + m) * sp.diff(div, Y) + m * (sp.diff(uy, X, 2) + sp.diff(uy, Y, 2))
poly_x = sp.expand(sp.simplify(force_x / (decay * sp.cos(k * X))))
poly_y = sp.expand(sp.simplify(force_y / (decay * sp.sin(k * X))))
normal = (lame * div + 2 * m * sp.diff(uy, Y)).subs(Y, 0) / sp.sin(k * X)
conditions = sp.Poly(poly_x, Y).all_coeffs() + sp.Poly(poly_y, Y).all_coeffs()
conditions.append(sp.simplify(normal))
solutions = sp.solve(conditions, [B, C, D], dict=True)
assert len(solutions) == 1
shear = m * (sp.diff(ux, Y) + sp.diff(uy, X))
response = sp.simplify((shear / ux).subs(Y, 0).subs(solutions[0]))
assert sp.simplify(response + m * k / (1 - n)) == 0

# ---------- example: tungsten film, rough typical parameters ----------
a = 0.316                     # cubic lattice parameter, nm
mu, nu = 160.0, 0.28          # GPa, dimensionless
c11, c12, c44 = 520.0, 205.0, 160.0   # cubic elastic constants, GPa
temperature, debye_temperature = 700.0, 350.0   # K
expansion = 4.5e-6            # linear thermal expansion, 1/K
film_thickness = 20.0         # nm
film_stress = 0.5             # resolved shear stress, GPa
atom_mass = 183.84 * const.atomic_mass

# plane spacing and row spacing from an enumeration of bcc lattice points
span = range(-5, 6)
points = np.array([(i, j, l) for i in span for j in span for l in span
                   if (i - j) % 2 == 0 and (i - l) % 2 == 0]) * a / 2
slip_dir = np.array([1, 1, 1]) / np.sqrt(3)
plane_normal = np.array([1, -1, 0]) / np.sqrt(2)
heights = points @ plane_normal
d = heights[heights > 1e-6].min()
in_plane = points[np.abs(heights) < 1e-6]
along = in_plane @ slip_dir
row = along[along > 1e-6].min()
off_axis = np.linalg.norm(in_plane - np.outer(along, slip_dir), axis=1)
b = along[(off_axis < 1e-6) & (along > 1e-6)].min()
assert np.isclose(d, a / np.sqrt(2))
assert np.isclose(b, a * np.sqrt(3) / 2)
assert np.isclose(row, b / 3)

zeta = d / (2 * (1 - nu))


def disregistry(x, width):
    return b / 2 + b / np.pi * np.arctan(x / width)


def density(x, width):
    return b / np.pi * width / (x**2 + width**2)


def misfit_stress(delta, second=0.0):
    """Shear law; 'second' adds a harmonic but keeps the initial slope mu/d."""
    phase = 2 * np.pi * delta / b
    return mu * b / (2 * np.pi * d) * ((1 - 2 * second) * np.sin(phase)
                                       + second * np.sin(2 * phase))


# ---------- balance of stresses by principal-value quadrature ----------
def elastic_stress(x, width):
    def pair(s):
        return (density(x - s, width) - density(x + s, width)) / s
    near = quad(pair, 0, 20 * width, points=[abs(x)], limit=300)[0]
    far = quad(pair, 20 * width, np.inf, limit=300)[0]
    return -mu / (2 * np.pi * (1 - nu)) * (near + far)


def worst_imbalance(width):
    places = np.array([-3.0, -0.7, 0.2, 1.0, 2.5, 8.0]) * zeta
    return max(abs(elastic_stress(x, width) - misfit_stress(disregistry(x, width)))
               for x in places)


peak_stress = mu * b / (2 * np.pi * d)
imbalance = worst_imbalance(zeta) / peak_stress
imbalance_wrong = worst_imbalance(1.1 * zeta) / peak_stress
assert imbalance < 1e-6
assert imbalance_wrong > 1e-2
far_x = 100 * zeta
far_ratio = abs(elastic_stress(far_x, zeta)) / (mu * b / (2 * np.pi * (1 - nu) * far_x))
assert abs(far_ratio - 1) < 1e-3


# ---------- relaxation of the nonlinear equation, no profile assumed ----------
def relax(poisson, start_width, second=0.0):
    size, box = 4096, 200 * d
    x = (np.arange(size) - size // 2) * box / size
    wave = 2 * np.pi * np.abs(np.fft.fftfreq(size, box / size))
    stiffness = mu * wave / (2 * (1 - poisson))
    ramp = b / 2 + b * x / box
    part = b / 2 * (1 + np.tanh(x / start_width)) - ramp
    step = d / mu
    for _ in range(1500):
        pull = np.fft.fft(misfit_stress(ramp + part, second))
        part = np.fft.ifft((np.fft.fft(part) - step * pull)
                           / (1 + step * stiffness)).real
    residual = (np.fft.ifft(stiffness * np.fft.fft(part)).real
                + misfit_stress(ramp + part, second))
    assert np.max(np.abs(residual)) < 1e-7 * peak_stress
    profile = CubicSpline(x, ramp + part)
    half_width = brentq(lambda s: profile(s) - 0.75 * b, 0, 10 * d)
    return half_width, profile


# The periodic box shifts the width by a relative amount near (pi*zeta/box)^2.
for poisson in (0.0, 0.2, 0.45):
    found = relax(poisson, 3 * d)[0]
    assert abs(found * 2 * (1 - poisson) / d - 1) < 1e-3
width_broad, profile = relax(nu, 3 * d)
width_narrow, _ = relax(nu, 0.3 * d)
assert abs(width_broad / zeta - 1) < 1e-3
assert abs(width_narrow / zeta - 1) < 1e-3
core = np.linspace(-10 * zeta, 10 * zeta, 401)
profile_error = np.max(np.abs(profile(core) - disregistry(core, zeta))) / b
assert profile_error < 1e-3
peak_strain = b / (2 * np.pi * zeta)
assert abs(profile(0.0, 1) / 2 / peak_strain - 1) < 1e-3
stress_on_core = np.abs(misfit_stress(profile(core)))
assert abs(stress_on_core.max() / peak_stress - 1) < 1e-3
assert abs(abs(core[np.argmax(stress_on_core)]) / zeta - 1) < 0.06  # grid step 0.05

# ---------- misfit barrier and lattice resistance ----------
barrier = mu * b**2 / (2 * np.pi**2 * d)
assert np.isclose(quad(misfit_stress, 0, b / 2)[0], barrier)
rows = row * np.arange(-20000, 20001)
resistance_sum = 0.0
for shift in np.linspace(0, row, 41):
    place = rows - shift
    pull = np.sum(misfit_stress(disregistry(place, zeta)) * density(place, zeta))
    resistance_sum = max(resistance_sum, abs(row * pull / b))
resistance = mu * b / (row * (1 - nu)) * np.exp(-2 * np.pi * zeta / row)
assert abs(resistance_sum / resistance - 1) < 2e-3

# ---------- size of effects left out ----------
second = 0.15
low_barrier = quad(misfit_stress, 0, b / 2, args=(second,))[0]
assert np.isclose(low_barrier / barrier, 1 - 2 * second)
width_low = relax(nu, 3 * d, second)[0]
assert width_low > zeta
zener = 2 * c44 / (c11 - c12)
omega_max = const.k * debye_temperature / const.hbar


def mode_share(omega):
    thermal = const.hbar * omega / (2 * const.k * temperature)
    return 3 * (omega_max * omega / omega_max**3) * const.hbar / (
        2 * atom_mass * np.tanh(thermal))


# integral over reduced frequency of the Debye spectrum, one direction
mean_square = quad(lambda t: mode_share(t * omega_max), 1e-9, 1)[0]
classical = 3 * const.k * temperature / (atom_mass * omega_max**2)
assert abs(mean_square / classical - 1) < 0.02
vibration = np.sqrt(mean_square) * 1e9
outside = 1 - 2 / np.pi * np.arctan(film_thickness / 2 / zeta)
outside_sum = 2 * quad(density, film_thickness / 2, np.inf, args=(zeta,))[0] / b
assert abs(outside_sum / outside - 1) < 1e-5

print("INPUTS (rough typical values for tungsten)")
print(f"lattice parameter a = {a:.3f} nm")
print(f"shear modulus mu = {mu:.0f} GPa")
print(f"Poisson ratio nu = {nu:.2f}")
print(f"elastic constants C11, C12, C44 = {c11:.0f}, {c12:.0f}, {c44:.0f} GPa")
print(f"temperature of use = {temperature:.0f} K")
print(f"Debye temperature = {debye_temperature:.0f} K")
print(f"thermal expansion coefficient = {expansion:.1e} 1/K")
print(f"film thickness = {film_thickness:.0f} nm")
print(f"resolved film stress = {film_stress:.1f} GPa")
print("GEOMETRY")
print(f"Burgers vector b = {b:.4f} nm")
print(f"slip-plane spacing d = {d:.4f} nm")
print(f"atom-row spacing p = {row:.4f} nm")
print("RESULTS")
print(f"half-width zeta = {zeta:.4f} nm")
print(f"full width 2 zeta = {2 * zeta:.4f} nm")
print(f"zeta / b = {zeta / b:.3f}")
print(f"peak shear stress = {peak_stress:.1f} GPa")
print(f"misfit barrier at delta = b/2: {barrier:.2f} J/m^2")
print(f"lattice resistance, undisplaced rows, formula = {1e3 * resistance:.2f} MPa")
print(f"lattice resistance, undisplaced rows, sum = {1e3 * resistance_sum:.2f} MPa")
print("CHECKS")
print(f"worst imbalance / peak stress, width zeta = {imbalance:.1e}")
print(f"same with width 1.1 zeta = {imbalance_wrong:.3f}")
print(f"far stress / line-dislocation law at 100 zeta = {far_ratio:.5f}")
print(f"relaxed half-width, broad start = {width_broad:.4f} nm")
print(f"relaxed half-width, narrow start = {width_narrow:.4f} nm")
print(f"largest profile difference within 10 zeta = {profile_error:.1e} b")
print("EFFECTS LEFT OUT")
print(f"peak in-plane strain at the faces = {peak_strain:.3f}")
print(f"peak disregistry slope times row spacing = {row * density(0, zeta) / b:.3f} b")
print(f"trial misfit barrier, lowered = {low_barrier:.2f} J/m^2")
print(f"distance from centre to three-quarter slip, lowered barrier = {width_low:.4f} nm")
print(f"its change against zeta = {100 * (width_low / zeta - 1):.1f} %")
print(f"anisotropy ratio 2 C44/(C11-C12) = {zener:.3f}")
print(f"rms thermal vibration, one direction = {vibration:.4f} nm")
print(f"rms vibration / zeta = {100 * vibration / zeta:.1f} %")
print(f"expansion from 300 K to use = {100 * expansion * (temperature - 300):.2f} %")
print(f"Burgers vector outside the film = {100 * outside:.2f} %")
print(f"film stress / peak shear stress = {100 * film_stress / peak_stress:.1f} %")
print(f"film stress / lattice resistance of undisplaced rows = {film_stress / resistance:.0f}")
print("OK")
```

Output:

```
INPUTS (rough typical values for tungsten)
lattice parameter a = 0.316 nm
shear modulus mu = 160 GPa
Poisson ratio nu = 0.28
elastic constants C11, C12, C44 = 520, 205, 160 GPa
temperature of use = 700 K
Debye temperature = 350 K
thermal expansion coefficient = 4.5e-06 1/K
film thickness = 20 nm
resolved film stress = 0.5 GPa
GEOMETRY
Burgers vector b = 0.2737 nm
slip-plane spacing d = 0.2234 nm
atom-row spacing p = 0.0912 nm
RESULTS
half-width zeta = 0.1552 nm
full width 2 zeta = 0.3103 nm
zeta / b = 0.567
peak shear stress = 31.2 GPa
misfit barrier at delta = b/2: 2.72 J/m^2
lattice resistance, undisplaced rows, formula = 15.21 MPa
lattice resistance, undisplaced rows, sum = 15.21 MPa
CHECKS
worst imbalance / peak stress, width zeta = 3.9e-15
same with width 1.1 zeta = 0.090
far stress / line-dislocation law at 100 zeta = 0.99990
relaxed half-width, broad start = 0.1551 nm
relaxed half-width, narrow start = 0.1551 nm
largest profile difference within 10 zeta = 1.3e-04 b
EFFECTS LEFT OUT
peak in-plane strain at the faces = 0.281
peak disregistry slope times row spacing = 0.187 b
trial misfit barrier, lowered = 1.90 J/m^2
distance from centre to three-quarter slip, lowered barrier = 0.2137 nm
its change against zeta = 37.7 %
anisotropy ratio 2 C44/(C11-C12) = 1.016
rms thermal vibration, one direction = 0.0067 nm
rms vibration / zeta = 4.3 %
expansion from 300 K to use = 0.18 %
Burgers vector outside the film = 0.99 %
film stress / peak shear stress = 1.6 %
film stress / lattice resistance of undisplaced rows = 33
OK
```
